## One channel, one equation

**Student:** Kept in one particle-hole channel, the functional renormalisation group should reproduce the random-phase approximation (RPA). The RPA contains the Stoner instability, yet a momentum-shell flow is supposed to miss it. How can both be true?

**Lecturer:** Take the Hubbard model on a periodic square lattice of $N$ sites with even side length,

$$H=-t\sum_{\langle ij\rangle\sigma}\left(c^\dagger_{i\sigma}c_{j\sigma}+\text{h.c.}\right)+U\sum_i\left(n_{i\uparrow}-\tfrac12\right)\left(n_{i\downarrow}-\tfrac12\right),$$

with $t,U>0$ and with $\hbar$, $k_B$ and the lattice constant set to 1. Numerical energies and temperatures will be in units of $t$. Zero chemical potential gives half filling, and the shifts by $\frac12$ cancel the paramagnetic Hartree term. The band $\xi_k=-2t(\cos k_x+\cos k_y)$ is nested: $\xi_{k+Q}=-\xi_k$ for $Q=(\pi,\pi)$.

The momentum-shell cutoff replaces the propagator by $G_\Lambda=\theta_k/(i\omega_n-\xi_k)$, where $\omega_n$ is a fermionic Matsubara frequency, $\theta_k=1$ for $|\xi_k|\ge\Lambda$, and $\theta_k=0$ otherwise. With the Fermi function $f$, the static bare bubble per site and spin is

$$\chi_\Lambda(q)=-\frac TN\sum_{k,n}G_\Lambda(k,i\omega_n)\,G_\Lambda(k+q,i\omega_n)=\frac1N\sum_k\theta_k\theta_{k+q}\frac{f(\xi_k)-f(\xi_{k+q})}{\xi_{k+q}-\xi_k}.$$

For equal energies the quotient means $-f'$. In this convention $\chi_\Lambda\ge0$, and $\chi_0$ is the bubble without a cutoff.

**Student:** And what do you discard from the flow?

**Lecturer:** The self-energy, the three-particle vertex, the particle-particle channel and one of the two particle-hole channels. We keep the channel in which a particle and a hole of opposite spin scatter repeatedly. Its one-loop term consists of two vertices joined by the scale derivative of the bubble. The vertex $\Gamma$ starts as the constant $U$, so this term makes it depend on the transferred momentum and frequency alone, and each transfer flows independently. At zero transferred frequency,

$$\frac{d\Gamma_\Lambda}{d\Lambda}=\Gamma_\Lambda^2\,\frac{d\chi_\Lambda}{d\Lambda},\qquad\text{that is,}\qquad\frac{d}{d\Lambda}\frac1{\Gamma_\Lambda}=-\frac{d\chi_\Lambda}{d\Lambda}.$$

For $\Lambda>4t$ no mode is kept, so $\chi_\Lambda=0$ and $\Gamma_\Lambda=U$. Integrating downwards gives

$$\Gamma_\Lambda(q)=\frac{U}{1-U\chi_\Lambda(q)}.\tag{1}$$

At $\Lambda=0$ this is the RPA vertex.

**Student:** On a finite lattice the bubble jumps whenever $\Lambda$ passes a level. Your derivative does not exist there.

**Lecturer:** Raise the weight of the entering level continuously from 0 to 1. The equation is linear in $1/\Gamma$, so the change of $1/\Gamma$ is minus the jump of $\chi$, however the weight is raised. If $U\chi$ passes 1 during the step, the vertex meets a pole there.

**Student:** Then nothing is missed. At $\Lambda=0$ the cutoff is gone.

**Lecturer:** Provided the flow gets there. We follow $q=0$ and $q=Q$ together and stop at the first pole of either, so it matters in which order the modes contribute. The two bubbles are

$$\chi_\Lambda(0)=\frac1N\sum_k\theta_k\,a(\xi_k),\qquad a(\xi)=-f'(\xi)=\frac{1}{4T\cosh^2(\xi/2T)},$$

$$\chi_\Lambda(Q)=\frac1N\sum_k\theta_k\,b(\xi_k),\qquad b(\xi)=\frac{\tanh(\xi/2T)}{2\xi},$$

where the second uses nesting. The two weights have the ratio

$$\frac{a(\xi)}{b(\xi)}=\frac{\xi/T}{\sinh(\xi/T)}\le1.\tag{2}$$

A mode at the Fermi level has the weight $1/(4T)$ in both bubbles. For a mode with $|\xi|\gg T$ the ratio is exponentially small, and the cutoff admits those modes first.

## Four modes

**Student:** Show me that in a model I can solve by hand. Would two sites do?

**Lecturer:** Two sites have a single value of $|\xi|$, so both bubbles switch on in one step and the cutoff cannot distort their ratio. We need two values. The periodic $2\times2$ lattice, the smallest square lattice that contains $Q$, has them. Its modes $(0,0)$ and $(\pi,\pi)$ lie at $-E$ and $+E$ with $E=4t$, while $(\pi,0)$ and $(0,\pi)$ lie at zero. The flow therefore has two steps. The table gives the bubbles in closed form, with numbers for $U=$ 3 and $T=$ 0.3.

| Scale | $\chi_\Lambda(0)$ | $\chi_\Lambda(Q)$ | $U\chi_\Lambda(0)$ | $U\chi_\Lambda(Q)$ |
|---|---|---|---|---|
| $\Lambda>E$ | $0$ | $0$ | 0 | 0 |
| $0<\Lambda\le E$ | $\frac12a(E)$ | $\frac12b(E)$ | 8.10 × 10⁻⁶ | 0.187 |
| $\Lambda=0$ | $\frac12a(E)+\frac1{8T}$ | $\frac12b(E)+\frac1{8T}$ | 1.25 | 1.44 |

Without the cutoff, the uniform bubble is 0.870 times the staggered one, and both are beyond the threshold $U\chi=1$. For $0<\Lambda\le E$ the ratio is 4.32 × 10⁻⁵.

Now let $T\to0$ at fixed $0<\Lambda<E$. Then $a(E)\to0$ and $b(E)\to1/(2E)$, so equation (1) gives

$$\Gamma_\Lambda(0)=U,\qquad\Gamma_\Lambda(Q)=\frac{U}{1-U/4E}\quad(U<4E).$$

For $U>4E$ the staggered vertex meets its pole already in the step at $\Lambda=E$. The flow then stops with an unrenormalised uniform vertex, although the full uniform bubble diverges as $1/(8T)$. That is the cutoff artefact.

**Student:** Why should a temperature flow do better? Temperature is a low-energy cutoff too.

**Lecturer:** It removes no mode. Expand the fields as $\psi(\tau)=T\sum_n e^{-i\omega_n\tau}\psi_n$. The quadratic part of the action then carries a factor $T$ and the quartic part a factor $T^3$. In terms of the fields $T^{3/4}\psi_n$, the quartic part is independent of $T$ and the propagator is $T^{1/2}/(i\omega_n-\xi_k)$. Two such propagators supply the factor $T$ of the full bubble. With $T$ as flow parameter, the same truncation gives

$$\frac{d}{dT}\frac1{\Gamma_T}=-\frac{d\chi_0}{dT},\qquad\Gamma_T(q)=\frac{U}{1-U\chi_0(q)},$$

because $\chi_0\to0$ and $\Gamma_T\to U$ as $T\to\infty$. For the four modes,

$$\frac{U}{\Gamma_T(0)}=1-\frac{U}{8T}\left[1+\operatorname{sech}^2\frac{E}{2T}\right],\qquad\frac{U}{\Gamma_T(Q)}=1-\frac{U}{8T}-\frac{U}{4E}\tanh\frac{E}{2T}.$$

The bracket lies between 1 and 2. For every $U>0$ the uniform vertex therefore has a pole, the Stoner pole, at a temperature $T_S$ between $U/8$ and $U/4$. At our coupling $T_S=$ 0.375, and the staggered pole lies at $T_Q=$ 0.462.

**Student:** So the staggered pole still comes first.

**Lecturer:** Yes. Equation (2) gives $\chi_0(Q)>\chi_0(0)$ at every $T>0$, so $T_Q>T_S$ on this nested band. But when the temperature flow stops at $T_Q$, the uniform vertex has grown to 5.35 times $U$. This flow records the competing ferromagnetic tendency, and its $q=0$ equation, continued by itself, reaches the Stoner pole.

**Student:** Four sites cannot order at $T>0$. Their partition function is a finite sum of exponentials. What do these poles mean?

**Lecturer:** They mark instabilities of the paramagnetic mean-field solution. A field term $-h\sum_i e^{iq\cdot r_i}(n_{i\uparrow}-n_{i\downarrow})$ with $q=0$ or $Q$ induces in the free system a moment $\frac12\langle n_{i\uparrow}-n_{i\downarrow}\rangle$ of amplitude $m=\chi_0(q)h$, to first order. Hartree decoupling of the interaction supplies the field $h=Um$. The linearised equations have a nonzero solution when $U\chi_0(q)=1$.

A finite staggered field $h=\Delta$ mixes $k$ with $k+Q$ and produces the levels $\pm\sqrt{\xi_k^2+\Delta^2}$, so the full gap is $2\Delta$. At $T=0$ self-consistency requires

$$\frac1U=\frac1N\sum_k\frac1{2\sqrt{\xi_k^2+\Delta^2}}.\tag{3}$$

**Student:** Is $\Delta$ then the critical scale $\Lambda_c$ at which the shell flow of $\Gamma(Q)$ diverges?

**Lecturer:** For the four modes, equation (3) reads

$$\frac4U=\frac1\Delta+\frac1{\sqrt{E^2+\Delta^2}},$$

so $\Delta>U/4$ at every coupling, and at ours $\Delta=$ 0.918. Yet for $U<4E$ the shell flow has no pole at any positive $\Lambda$, so $\Lambda_c=0$. The critical scale vanishes because the cluster has no level between 0 and $E$ at which the flow could stop.

## The general statement

**Student:** Then perhaps the whole artefact comes from putting two levels right at the Fermi energy.

**Lecturer:** The weight $a$ decreases with $|\xi|$, and the fraction of modes kept is at most 1. For any band and any lattice size, therefore,

$$\chi_\Lambda(0)\le a(\Lambda)<\frac{e^{-\Lambda/T}}{T}.\tag{4}$$

The uniform bubble vanishes exponentially for $\Lambda\gg T$, and a uniform pole requires $\Lambda<T\ln(U/T)$.

**Student:** That is a single point in momentum space. A small nonzero $q$ might escape.

**Lecturer:** At $T=0$ a contribution needs one kept state below the Fermi level and one above it, so their energies differ by at least $2\Lambda$. On the square lattice $|\nabla\xi|\le2\sqrt2\,t$, so they differ by at most $2\sqrt2\,t|q|$. The bubble thus vanishes throughout the disc $|q|<\Lambda/(\sqrt2\,t)$.

For an infinite lattice, let $\rho(\xi)$ be the density of states per site and spin. The function $a$ has unit area and narrows to a delta function as $T\to0$. If $\rho$ is continuous at zero, then

$$\lim_{\Lambda\to0}\lim_{T\to0}\chi_\Lambda(0)=0,\qquad\lim_{T\to0}\lim_{\Lambda\to0}\chi_\Lambda(0)=\rho(0).$$

The zero-temperature shell flow takes the first order of limits. The temperature flow takes the second and so contains the Stoner criterion $U\rho(0)>1$.

The infinite square lattice has, for $|\xi|\le4t$,

$$\rho(\xi)=\frac{1}{2\pi^2t}K\!\left(1-\frac{\xi^2}{16t^2}\right),\qquad\rho(\xi)\simeq\frac{1}{2\pi^2t}\ln\frac{16t}{|\xi|}\quad(\xi\to0),$$

where $K(p)=\int_0^{\pi/2}(1-p\sin^2\phi)^{-1/2}d\phi$. Since $\rho$ diverges at zero, the temperature flow has a Stoner pole for every $U>0$, as it did for four modes.

**Student:** Give me the numbers for the same coupling.

**Lecturer:** Replacing the mode sums by integrals over $\rho$ gives $T_Q=$ 0.460 and $T_S=$ 0.0252. At $T_Q$ the uniform vertex has grown to 2.28 times $U$.

Now run the shell flow at $T=$ 0.02, which is below $T_S$, so that $U\chi_0(0)=$ 1.04 exceeds 1. The staggered vertex diverges at $\Lambda=$ 0.341. At that scale the relative change of the uniform vertex is 4.5 × 10⁻⁸. The $q=0$ equation, continued by itself, does reach its pole, but at $\Lambda=$ 8.5 × 10⁻⁴, after the joint flow has stopped.

## Critical scale and gap on the infinite lattice

**Student:** The levels are now dense, so your reason for $\Lambda_c=0$ has gone. Do $\Lambda_c$ and $\Delta$ agree?

**Lecturer:** At $T=0$, equations (1) and (3) become

$$\frac1U=\int_{\Lambda_c}^{4t}\frac{\rho(\xi)}{\xi}\,d\xi,\qquad\frac1U=\int_0^{4t}\frac{\rho(\xi)\,d\xi}{\sqrt{\xi^2+\Delta^2}}.\tag{5}$$

They cut off the same divergence in different ways, and both scales tend to zero as $U\to0$. To compare them, subtract $\chi_{\Delta/2}(Q)$ from the gap integral and put $\xi=\Delta x$. With the step function $\Theta$, the difference is

$$\int_0^{4t/\Delta}\rho(\Delta x)\,\kappa(x)\,dx,\qquad\kappa(x)=\frac1{\sqrt{1+x^2}}-\frac{\Theta(x-\frac12)}{x}.$$

The kernel falls as $x^{-3}$, so for $\Delta\to0$ we may use the logarithmic form of $\rho$ and extend the integral to infinity. Substituting $x=\sinh u$ in the first term of $\kappa$ gives

$$\int_0^\infty\kappa\,dx=0,\qquad\int_0^\infty\kappa\ln x\,dx=\int_0^\infty\ln\left(1-e^{-2u}\right)du=-\frac{\pi^2}{12}.$$

The difference therefore tends to $1/(24t)$. By equations (5) it also equals $\int_{\Lambda_c}^{\Delta/2}\rho\,d\xi/\xi$. Integrating the logarithm yields

$$D\equiv\ln^2\frac{16t}{\Lambda_c}-\ln^2\frac{32t}{\Delta}\;\longrightarrow\;\frac{\pi^2}{6}\qquad(U\to0).$$

The sum of the two logarithms diverges, so their difference $\ln(\Delta/2\Lambda_c)$ tends to zero, and $\Delta/\Lambda_c\to2$. Solving equations (5) with the full density of states gives the following values, to be compared with $\pi^2/6=$ 1.645.

| $U$ | $\Lambda_c$ | $\Delta$ | $\Delta/\Lambda_c$ | $D$ |
|---|---|---|---|---|
| 3 | 0.341 | 0.849 | 2.49 | 1.638 |
| 1 | 0.0262 | 0.0598 | 2.28 | 1.644 |
| 0.5 | 0.00202 | 0.00443 | 2.19 | 1.645 |

**Student:** So the same cutoff finds the staggered scale but misses the uniform one?

**Lecturer:** Yes, for the half-filled nested band, with one channel and no self-energy. The staggered bubble collects weight from every shell with $|\xi|\gg T$, and its critical scale at $T=0$ approaches $\Delta/2$ at weak coupling. The uniform bubble obeys the bound (4), so a shell flow that stops at $\Lambda_c\gg T\ln(U/T)$, with $T\ll U$, leaves $\Gamma(0)$ at its bare value up to an exponentially small correction, even below $T_S$.